# Why Darken's Lattice Drift Needs Mechanics Beyond One Dimension: verification in Python

```python
# RESULT UNDER TEST
# In a binary alloy with filled volume, the lattice velocity is v = w + U, where
# w = (D_A - D_B) grad(phi), phi = volume fraction of A, and div U = 0.
# Closed unidirectional motion forces U = 0 (Darken). In more dimensions U is
# free until a force balance with creep viscosity eta and wall conditions fixes it.
# D_A, D_B: intrinsic diffusivities; psi: stream function, U = (psi_y, -psi_x).
# Box fields use half side = 1 and D_A - D_B = 1 until converted for printing.
import numpy as np
import sympy as sp
from numpy.polynomial import Legendre
from numpy.polynomial.legendre import leggauss, legvander
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import lstsq
from scipy.sparse import diags, identity, kron as skron
from scipy.sparse.linalg import spsolve

# Rough parameters, regime of Ni (A) and Pt (B) near 1373 K
D_A_cm, D_B_cm = 6e-11, 1e-11          # cm2/s
D_A, D_B = D_A_cm * 1e8, D_B_cm * 1e8  # um2/s
dD = D_A - D_B
temperature = 1373.0                   # K
viscosity = 1e12                       # Pa s
half_couple, t_end = 100.0, 36000.0    # um, s
half_box = 50.0                        # um


# ---- Symbolic balances in three dimensions, arbitrary vector potential ----
def symbolic_balances():
    X = sp.symbols('x y z')
    a, b = sp.symbols('a b')
    phi = sp.Function('phi')(*X)
    P = [sp.Function('P%d' % i)(*X) for i in range(3)]
    grad = [sp.diff(phi, q) for q in X]
    U = [sp.diff(P[(i + 2) % 3], X[(i + 1) % 3])
         - sp.diff(P[(i + 1) % 3], X[(i + 2) % 3]) for i in range(3)]
    v = [(a - b) * grad[i] + U[i] for i in range(3)]
    JA = [-a * grad[i] + phi * v[i] for i in range(3)]
    JB = [b * grad[i] + (1 - phi) * v[i] for i in range(3)]

    def div(F):
        return sum(sp.diff(F[i], X[i]) for i in range(3))
    assert sp.expand(div(JA) + div(JB)) == 0
    inter = (1 - phi) * a + phi * b
    rate = div([inter * g for g in grad]) - sum(U[i] * grad[i] for i in range(3))
    assert sp.expand(-div(JA) - rate) == 0


symbolic_balances()

# ---- Closed couple: lattice cells exchanging atoms versus laboratory frame ----
n_cell = 400
h = 2 * half_couple / n_cell
centres = -half_couple + h * (np.arange(n_cell) + 0.5)
phi_start = 0.5 * (1 - np.tanh(centres / 2.0))


def lattice_couple(skew):
    """Cell lengths follow from the atoms they hold; no drift law is used."""
    def rhs(t, y):
        a, b = y[0::2], y[1::2]
        length = a + b
        f = a / length
        g = np.diff(f) / (0.5 * (length[1:] + length[:-1]))
        g = g * skew ** (0.5 * (f[1:] + f[:-1]) - 0.5)
        out = np.zeros_like(y)
        out[0:-2:2] += D_A * g
        out[2::2] -= D_A * g
        out[1:-2:2] -= D_B * g
        out[3::2] += D_B * g
        return out
    y0 = np.empty(2 * n_cell)
    y0[0::2], y0[1::2] = h * phi_start, h * (1 - phi_start)
    sol = solve_ivp(rhs, (0, t_end), y0, method='LSODA', lband=3, uband=3,
                    rtol=1e-7, atol=1e-9, t_eval=[t_end])
    assert sol.success
    a, b = sol.y[0::2, -1], sol.y[1::2, -1]
    edges = -half_couple + np.cumsum(a + b)
    return edges[n_cell // 2 - 1], edges - 0.5 * (a + b), a / (a + b)


def laboratory_couple(skew):
    """Interdiffusion equation with U = 0; marker moved by Darken's drift."""
    def rhs(t, f):
        m = 0.5 * (f[1:] + f[:-1])
        flow = ((1 - m) * D_A + m * D_B) * skew ** (m - 0.5) * np.diff(f) / h
        return np.diff(np.concatenate(([0.0], flow, [0.0]))) / h
    times = t_end * np.linspace(0, 1, 601) ** 2
    sol = solve_ivp(rhs, (0, t_end), phi_start, method='LSODA', lband=1,
                    uband=1, rtol=1e-7, atol=1e-9, t_eval=times)
    assert sol.success
    f = sol.y
    drift = dD * skew ** (0.5 * (f[1:] + f[:-1]) - 0.5) * np.diff(f, axis=0) / h
    faces = centres[:-1] + 0.5 * h
    x = 0.0
    for j in range(len(times) - 1):
        dt = times[j + 1] - times[j]
        v1 = np.interp(x, faces, drift[:, j])
        v2 = np.interp(x + dt * v1, faces, drift[:, j + 1])
        x += 0.5 * dt * (v1 + v2)
    return x, np.interp(x, faces, drift[:, -1]), f[:, -1]


couple = {}
for skew in (1.0, 4.0):
    x_lat, pos, f_lat = lattice_couple(skew)
    x_lab, v_lab, f_lab = laboratory_couple(skew)
    gap = np.max(np.abs(np.interp(pos, centres, f_lab) - f_lat))
    assert abs(x_lat / x_lab - 1) < 0.01, (x_lat, x_lab)
    assert gap < 5e-3, gap
    couple[skew] = (x_lat, x_lab, v_lab, f_lab, gap)


# ---- Closed square section: creep force balance selects U ----
def tables(x, n):
    bubble = Legendre([2 / 3, 0, -2 / 3])     # 1 - x^2
    polys = [bubble * Legendre.basis(i) for i in range(n)]
    return [np.array([(p if d == 0 else p.deriv(d))(np.asarray(x, float))
                      for p in polys]).T for d in range(3)]


def composition(x, y, a, b):
    """phi, w_x, w_y and the strain rates xx, yy, xy of w."""
    q = np.pi / 2

    def wave(s):
        s = np.asarray(s, float)
        return -np.sin(q * s), -q * np.cos(q * s), q * q * np.sin(q * s)
    X = [s[:, None] for s in wave(x)]
    Y = [s[None, :] for s in wave(y)]
    amp = a + b * Y[0]
    return (0.5 + X[0] * amp, X[1] * amp, b * X[0] * Y[1],
            X[2] * amp, b * X[0] * Y[2], b * X[1] * Y[1])


def close_box(a, b, contrast=1.0, friction=0.0, creep=1.0, n=14):
    """Minimum dissipation at given div v; natural wall state: frictionless."""
    s, wt = leggauss(32)
    T = tables(s, n)
    E = tables([-1.0, 1.0], n)
    W = np.outer(wt, wt).ravel()
    phi, wx, wy, exx, eyy, exy = [f.ravel() for f in composition(s, s, a, b)]
    Kxy = np.kron(T[1], T[1])
    Ksh = 0.5 * (np.kron(T[0], T[2]) - np.kron(T[2], T[0]))
    eta = contrast ** (0.5 - phi)
    wall_rows, wall_rhs = [], []
    if friction > 0:
        r1 = np.sqrt(0.5 * friction * np.tile(wt, 2))
        r2 = np.sqrt(0.5 * friction * np.repeat(wt, 2))
        wall_rows = [-r1[:, None] * np.kron(E[1], T[0]),
                     r2[:, None] * np.kron(T[0], E[1])]
        wall_rhs = [r1 * composition([-1, 1], s, a, b)[2].ravel(),
                    r2 * composition(s, [-1, 1], a, b)[1].ravel()]
    c = np.zeros(n * n)
    change = 0.0
    for _ in range(1 if creep == 1 else 60):
        root = np.sqrt(W * eta)
        R = root[:, None]
        rows = np.vstack([R * Kxy, -R * Kxy, np.sqrt(2) * R * Ksh] + wall_rows)
        rhs = -np.concatenate([root * exx, root * eyy,
                               np.sqrt(2) * root * exy] + wall_rhs)
        new = lstsq(rows, rhs, lapack_driver='gelsy')[0]
        change = np.linalg.norm(new - c) / (np.linalg.norm(new) + 1e-30)
        c = new
        if creep == 1 or change < 1e-5:
            break
        k, g = Kxy @ c, Ksh @ c
        rate2 = ((exx + k) ** 2 + (eyy - k) ** 2 + 2 * (exy + g) ** 2
                 - (exx + eyy) ** 2 / 3)
        eta = (rate2 / np.average(rate2, weights=W) + 0.01) ** (
            (1 / creep - 1) / 2)
    if creep != 1:
        assert change < 1e-3, change
    Ux, Uy = np.kron(T[0], T[1]) @ c, -np.kron(T[1], T[0]) @ c

    def rms(f2):
        return np.sqrt(np.sum(W * f2) / 4)
    inter = ((1 - phi) * D_A + phi * D_B) / dD
    diffusive = inter * (exx + eyy) - (wx ** 2 + wy ** 2)
    C = tables([0.0], n)
    centre = (composition([0.0], [0.0], a, b)[1].item()
              + (np.kron(C[0], C[1]) @ c).item())
    k, g = Kxy @ c, Ksh @ c
    s2 = (exx + eyy) ** 2 / 3
    spent = np.sum(W * eta * ((exx + k)**2 + (eyy - k)**2 + 2*(exy + g)**2 - s2))
    darken = np.sum(W * eta * (exx**2 + eyy**2 + 2 * exy**2 - s2))
    return dict(c=c, n=n, U=rms(Ux**2 + Uy**2),
                ratio=rms(Ux**2 + Uy**2) / rms(wx**2 + wy**2), centre=centre,
                advect=rms((Ux * wx + Uy * wy) ** 2) / rms(diffusive ** 2),
                spent=spent / darken, source=np.max(np.abs(exx + eyy)))


amp_x, amp_xy, contrast, creep_n = 0.25, 0.15, 10.0, 4.5
plain = close_box(amp_x, amp_xy)
graded = close_box(amp_x, amp_xy, contrast=contrast)
bonded = close_box(amp_x, amp_xy, friction=1e6)
power = close_box(amp_x, amp_xy, creep=creep_n, n=12)
power_small = close_box(amp_x, amp_xy, creep=creep_n, n=9)
line_graded = close_box(0.4, 0.0, contrast=contrast)
line_bonded = close_box(0.4, 0.0, friction=1e6)
assert plain['ratio'] < 1e-6            # Darken's vector form survives
assert line_graded['ratio'] < 1e-6      # frictionless walls: axial drift unaltered
assert min(graded['ratio'], bonded['ratio'], line_bonded['ratio'],
           power['ratio']) > 1e-3
assert graded['spent'] < 1
assert abs(power['ratio'] / power_small['ratio'] - 1) < 0.05


def force_curl(c, n):
    """RMS curl of the viscous force, by finite differences of the stress."""
    x = np.linspace(-0.7, 0.7, 71)
    step = x[1] - x[0]
    phi, _, _, exx, eyy, exy = composition(x, x, amp_x, amp_xy)
    T = tables(x, n)
    k = (np.kron(T[1], T[1]) @ c).reshape(71, 71)
    g = (0.5 * (np.kron(T[0], T[2]) - np.kron(T[2], T[0])) @ c).reshape(71, 71)
    eta = contrast ** (0.5 - phi)
    txx, tyy, txy = [2 * eta * e for e in (exx + k, eyy - k, exy + g)]

    def d(f, axis):
        return np.gradient(f, step, axis=axis)
    curl = d(d(txy, 0) + d(tyy, 1), 0) - d(d(txx, 0) + d(txy, 1), 1)
    return np.sqrt(np.mean(curl[4:-4, 4:-4] ** 2))


curl_ratio = (force_curl(graded['c'], graded['n'])
              / force_curl(0 * graded['c'], graded['n']))
assert curl_ratio < 0.02, curl_ratio


def bonded_by_differences(m=79):
    """Uniform viscosity: biharmonic psi with lattice at rest on the walls."""
    d = 2 / (m + 1)
    x = -1 + d * np.arange(1, m + 1)
    one = diags([1, -2, 1], [-1, 0, 1], shape=(m, m)) / d**2
    A = (skron(one, identity(m)) + skron(identity(m), one)).tocsr()
    end = np.zeros(m)
    end[0] = end[-1] = 1
    touching = (end[:, None] + end[None, :]).ravel()
    M = A @ A + diags(2 * touching / d**4)
    wy = composition([-1, 1], x, amp_x, amp_xy)[2]
    wx = composition(x, [-1, 1], amp_x, amp_xy)[1]
    R = np.zeros((m, m))
    R[0] += 2 * wy[0] / d**3
    R[-1] -= 2 * wy[1] / d**3
    R[:, 0] -= 2 * wx[:, 0] / d**3
    R[:, -1] += 2 * wx[:, 1] / d**3
    psi = spsolve(M.tocsc(), R.ravel())
    return np.sqrt(-(psi @ (A @ psi)) * d**2 / 4)


U_diff = bonded_by_differences()
assert abs(U_diff / bonded['U'] - 1) < 0.02, (U_diff, bonded['U'])


# ---- Free round bar with sinusoidal axial source: axial share of dilation ----
def axial_share(kR, n=40):
    z, wt = leggauss(120)                    # z = 2 (r/R)^2 - 1
    r = np.sqrt((z + 1) / 2)
    P = legvander(z, n - 1)
    dP = np.array([Legendre.basis(j).deriv()(z) for j in range(n)]).T
    Q = np.array([Legendre.basis(j).integ(lbnd=-1)(z) for j in range(n)]).T
    Q = Q / (2 * (z + 1))[:, None]
    shear = (4 * r[:, None] * dP / kR + kR * r[:, None] * Q) / np.sqrt(2)
    rows = np.vstack([P, -Q, Q - P, shear])
    known = np.concatenate([0 * z, 0 * z + 0.5, 0 * z + 0.5,
                            -kR * r / (2 * np.sqrt(2))])
    root = np.sqrt(np.tile(wt, 4))
    return lstsq(rows * root[:, None], -known * root, lapack_driver='gelsy')[0][0]


thin = axial_share(0.01)
thick = axial_share(200.0)
assert abs(thin - 1 / 3) < 1e-3, thin
assert abs((1 - thick) * 200 / 2 - 1) < 0.05, thick

# ---- Stress and neglected effects for the example ----
source = plain['source'] * dD / half_box**2             # 1/s
rate = np.diag([source, 0.0, 0.0])
dev = 2 * viscosity * (rate - np.trace(rate) / 3 * np.eye(3))
stress = dev - dev[0, 0] * np.eye(3)                    # free end: xx stress zero
assert np.isclose(stress[1, 1], -2 * viscosity * source)
atom_A3, young, sink_um = 13.0, 1e11, 1.0
kT = constants.k * temperature
stress_drive = atom_A3 * 1e-30 * abs(stress[1, 1]) / kT
excess = 0.01
x_lat, x_lab, v_lab, f_lab, gap = couple[1.0]
growth = np.sum(4 * excess * f_lab * (1 - f_lab)) * h
gb_width_nm, gb_ratio, grain_um = 0.5, 1e4, 100.0
gb_share = gb_width_nm * 1e-3 * gb_ratio / grain_um
to_nm_h = dD / half_box * 1e3 * 3600

print('INPUTS (rough, Ni-Pt regime)')
print(f'D_A (Ni), D_B (Pt): {D_A_cm:.1e}, {D_B_cm:.1e} cm2/s')
print(f'temperature: {temperature:.0f} K; viscosity: {viscosity:.1e} Pa s')
print(f'couple length: {2*half_couple:.0f} um; time: {t_end/3600:.0f} h')
print('CLOSED COUPLE, A on the left')
print(f'marker shift, lattice cells: {x_lat:.3f} um')
print(f'marker shift, Darken drift: {x_lab:.3f} um')
print(f'marker velocity at the end: {v_lab*3.6e6:.1f} nm/h')
print(f'largest profile difference: {gap:.1e} (volume fraction)')
print(f'4-fold D variation, lattice cells: {couple[4.0][0]:.3f} um')
print(f'4-fold D variation, Darken drift: {couple[4.0][1]:.3f} um')
print(f'SQUARE SECTION, side {2*half_box:.0f} um')
print(f'composition amplitudes x, xy: {amp_x}, {amp_xy}')
print(f'viscosity contrast pure B / pure A: {contrast:.0f}')
print('columns: rms U/w; centre v_x in nm/h; advection/interdiffusion')
for name, q in (('uniform, frictionless', plain), ('contrast, frictionless', graded),
                ('uniform, bonded', bonded), ('power law, frictionless', power),
                ('x only, contrast', line_graded), ('x only, bonded', line_bonded)):
    print(f"{name}: {q['ratio']:.3f}; {q['centre']*to_nm_h:.1f}; {q['advect']:.3f}")
print(f"contrast: dissipation / that of U=0: {graded['spent']:.4f}")
print(f'contrast: force curl / that of U=0: {curl_ratio:.1e}')
print(f"bonded rms U, two methods: {bonded['U']*to_nm_h:.2f}, {U_diff*to_nm_h:.2f} nm/h")
print('FREE BAR, source half-wave 100 um')
print(f'axial share at kR = 0.01: {thin:.4f}')
for radius in (5.0, 50.0, 1000.0):
    kR = np.pi * radius / 100.0
    print(f'R = {radius:.0f} um, kR = {kR:.3f}: axial share {axial_share(kR):.3f}')
print(f'kR = 200: axial share {thick:.4f}; 1-2/kR = {1-2/200:.4f}')
print('NEGLECTED EFFECTS (rough inputs)')
print(f'peak dilation rate in section: {source:.2e} 1/s')
print(f'lateral stress if unidirectional: {stress[1,1]/1e6:.2f} MPa')
print(f'atomic volume: {atom_A3:.0f} A3; stress work / kT: {stress_drive:.2e}')
print(f'Young modulus: {young/1e9:.0f} GPa; elastic strain, upper estimate: {abs(stress[1,1])/young:.1e}')
print(f'viscosity / Young modulus: {viscosity/young:.0f} s')
print(f'sink spacing: {sink_um:.0f} um; vacancy excess: {source*sink_um**2/D_B:.1e}')
print(f'mixing volume peak: {excess:.2f}; excess length over unmixed metals: {growth:.3f} um')
print(f'boundary width: {gb_width_nm} nm; D ratio: {gb_ratio:.0e}; grain: {grain_um:.0f} um')
print(f'grain-boundary / lattice transport: {gb_share:.3f}')
print(f"creep exponent: {creep_n}; resulting rms U/w: {power['ratio']:.3f}")
print('ALL CHECKS PASSED')
```

It prints:

```
INPUTS (rough, Ni-Pt regime)
D_A (Ni), D_B (Pt): 6.0e-11, 1.0e-11 cm2/s
temperature: 1373 K; viscosity: 1.0e+12 Pa s
couple length: 200 um; time: 10 h
CLOSED COUPLE, A on the left
marker shift, lattice cells: -8.679 um
marker shift, Darken drift: -8.675 um
marker velocity at the end: -491.0 nm/h
largest profile difference: 1.2e-04 (volume fraction)
4-fold D variation, lattice cells: -9.248 um
4-fold D variation, Darken drift: -9.240 um
SQUARE SECTION, side 100 um
composition amplitudes x, xy: 0.25, 0.15
viscosity contrast pure B / pure A: 10
columns: rms U/w; centre v_x in nm/h; advection/interdiffusion
uniform, frictionless: 0.000; -141.4; 0.000
contrast, frictionless: 0.070; -143.1; 0.016
uniform, bonded: 0.428; -191.8; 0.135
power law, frictionless: 0.156; -143.9; 0.034
x only, contrast: 0.000; -226.2; 0.000
x only, bonded: 0.404; -306.9; 0.159
contrast: dissipation / that of U=0: 0.9944
contrast: force curl / that of U=0: 1.7e-03
bonded rms U, two methods: 49.89, 49.79 nm/h
FREE BAR, source half-wave 100 um
axial share at kR = 0.01: 0.3333
R = 5 um, kR = 0.157: axial share 0.333
R = 50 um, kR = 1.571: axial share 0.354
R = 1000 um, kR = 31.416: axial share 0.936
kR = 200: axial share 0.9900; 1-2/kR = 0.9900
NEGLECTED EFFECTS (rough inputs)
peak dilation rate in section: 2.71e-06 1/s
lateral stress if unidirectional: -5.43 MPa
atomic volume: 13 A3; stress work / kT: 3.72e-03
Young modulus: 100 GPa; elastic strain, upper estimate: 5.4e-05
viscosity / Young modulus: 10 s
sink spacing: 1 um; vacancy excess: 2.7e-03
mixing volume peak: 0.01; excess length over unmixed metals: 0.355 um
boundary width: 0.5 nm; D ratio: 1e+04; grain: 100 um
grain-boundary / lattice transport: 0.050
creep exponent: 4.5; resulting rms U/w: 0.156
ALL CHECKS PASSED
```
